# How long does low-pressure oxygen take to deliver one monolayer?: verification in Python

```python
"""
Result under test: the time for O2 gas to deliver N atoms per unit area is
    t0 = N * sqrt(2 pi m k T) / (2 p)
when every molecule that strikes the surface dissociates and both atoms stay.
p: pressure, T: gas temperature, m: mass of one O2 molecule,
k: Boltzmann constant, N: atoms delivered per unit area.
Also tested: site blocking, depletion of the gas in a chamber, and the
relative-speed factor in the mean free path. All calculations are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

k = const.k
pressure = 1e-4                      # Pa
temperature = 300.0                  # K
dose = 1e19                          # atoms per m^2, i.e. 1e15 per cm^2
mass_o2 = 31.998 * const.atomic_mass
mass_h2o = 18.015 * const.atomic_mass

# Rough typical values for a thin-film vacuum chamber and an oxide film
area = 1e-4                          # m^2
volume = 0.030                       # m^3
pump_speed = 0.300                   # m^3/s
water_pressure = 1e-5                # Pa
diameter = 0.36e-9                   # m
film_thickness = 50e-9               # m
hop_barrier = 1.0                    # eV
attempt_rate = 1e13                  # 1/s
low_sticking = 1e-3                  # illustrative choice
hot_gas = 600.0                      # K


def molecular_flux(p, T, m):
    return p / np.sqrt(2 * np.pi * m * k * T)


def delivery_time(T):
    return dose / (2 * molecular_flux(pressure, T, mass_o2))


density = pressure / (k * temperature)
thermal_width = np.sqrt(k * temperature / mass_o2)
mean_speed = np.sqrt(8 * k * temperature / (np.pi * mass_o2))
flux = molecular_flux(pressure, temperature, mass_o2)
t0 = delivery_time(temperature)


# Test: flux, mean speed and pressure from the Boltzmann weight by quadrature
def weight(v):
    return np.exp(-mass_o2 * v**2 / (2 * k * temperature))


v_max = 12 * thermal_width


def moment(power):
    return quad(lambda v: v**power * weight(v), 0, v_max, limit=200)[0]


full_line_norm = 2 * moment(0)
flux_quadrature = density * moment(1) / full_line_norm
speed_quadrature = moment(3) / moment(2)
wall_pressure = density * 2 * mass_o2 * moment(2) / full_line_norm
assert abs(flux_quadrature / flux - 1) < 1e-7
assert abs(speed_quadrature / mean_speed - 1) < 1e-7
assert abs(density * speed_quadrature / 4 / flux - 1) < 1e-7
assert abs(wall_pressure / pressure - 1) < 1e-7

# Test: delivery time from the sorted arrivals of randomly placed molecules.
# The column is deep enough that no molecule from beyond it arrives in time.
# About 6e4 arrivals give a statistical error near 0.4 percent.
rng = np.random.default_rng(12)
count = 2_000_000
column_depth = 8 * thermal_width * 3.0
patch = count / (density * column_depth)
height = rng.uniform(0, column_depth, count)
velocity = rng.normal(0, thermal_width, count)
toward = velocity > 0
arrivals = np.sort(height[toward] / velocity[toward])
molecules_needed = int(round(dose * patch / 2))
t_simulated = arrivals[molecules_needed - 1]
assert abs(t_simulated / t0 - 1) < 0.02
assert abs(t0 - 2.0) < 0.2

# Test: mean relative speed is sqrt(2) times the mean speed (sampling error)
first = rng.normal(0, thermal_width, (400_000, 3))
second = rng.normal(0, thermal_width, (400_000, 3))
relative_ratio = (np.linalg.norm(first - second, axis=1).mean()
                  / np.linalg.norm(first, axis=1).mean())
assert abs(relative_ratio / np.sqrt(2) - 1) < 0.01
free_path = k * temperature / (np.sqrt(2) * np.pi * diameter**2 * pressure)


# Site blocking: a molecule sticks only if two randomly chosen sites are empty
def blocked_coverage(time_ratio):
    return time_ratio / (1 + time_ratio)


def simulated_coverage(time_ratio, sites=100_000):
    attempts = int(time_ratio * sites / 2)
    pairs = rng.integers(0, sites, (attempts, 2)).tolist()
    filled = bytearray(sites)
    for a, b in pairs:
        if a != b and not filled[a] and not filled[b]:
            filled[a] = filled[b] = 1
    return sum(filled) / sites


coverage_sim_1 = simulated_coverage(1.0)
coverage_sim_9 = simulated_coverage(9.0)
assert abs(coverage_sim_1 - blocked_coverage(1.0)) < 0.01
assert abs(coverage_sim_9 - blocked_coverage(9.0)) < 0.01

# Gas supply: the film itself acts as a pump of volume rate area*mean_speed/4
film_speed = area * mean_speed / 4
available = 2 * density * volume / area
t_sealed = -(volume / film_speed) * np.log(1 - dose / available)
t_pumped = t0 * (1 + film_speed / pump_speed)
pressure_drop = film_speed / (pump_speed + film_speed)


def integrated_time(speed):
    """Time to reach the dose from the gas balance with pump speed `speed`."""
    def balance(t, y):
        relative_pressure = y[0]
        change = (speed * (1 - relative_pressure)
                  - film_speed * relative_pressure) / volume
        uptake = 2 * density * relative_pressure * film_speed / (area * dose)
        return [change, uptake]

    def reached(t, y):
        return y[1] - 1
    reached.terminal = True
    run = solve_ivp(balance, (0, 20), [1.0, 0.0], events=reached,
                    rtol=1e-9, atol=1e-12)
    return run.t_events[0][0]


t_sealed_ode = integrated_time(0.0)
t_pumped_ode = integrated_time(pump_speed)
assert abs(t_sealed_ode / t_sealed - 1) < 1e-5
# The steady-pressure formula leaves out a start-up transient of about 0.1 s
assert abs(t_pumped_ode / t_pumped - 1) < 0.005

# Further estimates for the same example
water_ratio = molecular_flux(water_pressure, temperature, mass_h2o) / flux
hops = attempt_rate * np.exp(-hop_barrier * const.e / (k * temperature)) * t0
vacancies = dose / film_thickness
langmuir = 1e-6 * const.torr         # Pa s

print(f"Pressure: {pressure:.1e} Pa")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Dose: {dose:.1e} atoms/m^2 = {dose/1e4:.1e} atoms/cm^2")
print(f"Boltzmann constant: {k:.6e} J/K")
print(f"Mass of O2 molecule: {mass_o2:.4e} kg")
print(f"Thermal energy kT: {k*temperature:.4e} J")
print(f"Number density: {density:.4e} 1/m^3")
print(f"Mean speed: {mean_speed:.1f} m/s")
print(f"sqrt(2 pi m k T): {np.sqrt(2*np.pi*mass_o2*k*temperature):.4e} kg m/s")
print(f"Molecular flux: {flux:.4e} 1/(m^2 s) = {flux/1e4:.3e} 1/(cm^2 s)")
print(f"Atom flux: {2*flux:.4e} 1/(m^2 s) = {2*flux/1e4:.3e} 1/(cm^2 s)")
print(f"Delivery time t0: {t0:.3f} s")
print(f"Delivery time, simulated arrivals: {t_simulated:.3f} s")
print(f"Time if the factor 2 is forgotten: {2*t0:.3f} s")
print(f"Time if atomic mass is wrongly used: {t0/np.sqrt(2):.3f} s")
print(f"Exposure p*t0: {pressure*t0:.3e} Pa s"
      f" = {pressure*t0/langmuir:.2f} langmuir")
print(f"Time at sticking {low_sticking:.0e}: {t0/low_sticking:.0f} s")
print(f"Blocked coverage at t0: {blocked_coverage(1.0):.3f}"
      f" (simulated {coverage_sim_1:.3f})")
print(f"Blocked coverage at 9 t0: {blocked_coverage(9.0):.3f}"
      f" (simulated {coverage_sim_9:.3f})")
print(f"Time 9 t0: {9*t0:.1f} s")
print(f"Film area: {area*1e4:.1f} cm^2")
print(f"Chamber volume: {volume*1e3:.0f} litre")
print(f"Pump speed: {pump_speed*1e3:.0f} litre/s")
print(f"Pumping speed of the film: {film_speed*1e3:.2f} litre/s")
print(f"Atoms in sealed chamber per film area: {available/1e4:.3e} 1/cm^2")
print(f"Time in sealed chamber: {t_sealed:.3f} s"
      f" (integrated {t_sealed_ode:.3f} s)")
print(f"Pressure drop with pump and inlet: {100*pressure_drop:.2f} percent")
print(f"Time with pump and inlet: {t_pumped:.3f} s"
      f" (integrated {t_pumped_ode:.3f} s)")
print(f"Molecular diameter: {diameter*1e9:.2f} nm")
print(f"Mean free path: {free_path:.1f} m")
print(f"Time with gas at {hot_gas:.0f} K, same pressure:"
      f" {delivery_time(hot_gas):.3f} s")
print(f"Water pressure: {water_pressure:.1e} Pa")
print(f"Water-to-oxygen molecular flux ratio: {water_ratio:.3f}")
print(f"Film thickness: {film_thickness*1e9:.0f} nm")
print(f"Vacancy density matched by the dose: {vacancies/1e6:.2e} 1/cm^3")
print(f"Hop barrier: {hop_barrier:.1f} eV")
print(f"Attempt rate: {attempt_rate:.1e} 1/s")
print(f"Expected hops for an atom present throughout t0: {hops:.2e}")
print("PASS")
```

It prints:

```
Pressure: 1.0e-04 Pa
Gas temperature: 300 K
Dose: 1.0e+19 atoms/m^2 = 1.0e+15 atoms/cm^2
Boltzmann constant: 1.380649e-23 J/K
Mass of O2 molecule: 5.3134e-26 kg
Thermal energy kT: 4.1419e-21 J
Number density: 2.4143e+16 1/m^3
Mean speed: 445.5 m/s
sqrt(2 pi m k T): 3.7186e-23 kg m/s
Molecular flux: 2.6892e+18 1/(m^2 s) = 2.689e+14 1/(cm^2 s)
Atom flux: 5.3784e+18 1/(m^2 s) = 5.378e+14 1/(cm^2 s)
Delivery time t0: 1.859 s
Delivery time, simulated arrivals: 1.849 s
Time if the factor 2 is forgotten: 3.719 s
Time if atomic mass is wrongly used: 1.315 s
Exposure p*t0: 1.859e-04 Pa s = 1.39 langmuir
Time at sticking 1e-03: 1859 s
Blocked coverage at t0: 0.500 (simulated 0.500)
Blocked coverage at 9 t0: 0.900 (simulated 0.900)
Time 9 t0: 16.7 s
Film area: 1.0 cm^2
Chamber volume: 30 litre
Pump speed: 300 litre/s
Pumping speed of the film: 11.14 litre/s
Atoms in sealed chamber per film area: 1.449e+15 1/cm^2
Time in sealed chamber: 3.157 s (integrated 3.157 s)
Pressure drop with pump and inlet: 3.58 percent
Time with pump and inlet: 1.928 s (integrated 1.925 s)
Molecular diameter: 0.36 nm
Mean free path: 71.9 m
Time with gas at 600 K, same pressure: 2.629 s
Water pressure: 1.0e-05 Pa
Water-to-oxygen molecular flux ratio: 0.133
Film thickness: 50 nm
Vacancy density matched by the dose: 2.00e+20 1/cm^3
Hop barrier: 1.0 eV
Attempt rate: 1.0e+13 1/s
Expected hops for an atom present throughout t0: 2.95e-04
PASS
```
